# Interlayer exchange coupling from spin-dependent reflection amplitudes: Bruno's formula derived: a program that tests the result

```python
# Interlayer exchange coupling from spin-dependent reflection amplitudes.
# Model: layers n, hopping -t between layers, in-plane energy e = -2 tp (cos kx + cos ky);
# N spacer layers between magnets with shifts U_up, U_dn; theta = angle of magnetizations.
# lam = exp(i k_perp), q = 2 k_perp (per layer spacing), r = (nu-lam)/(1-nu lam), dr = (r_up-r_dn)/2.
# Exact, per in-plane cell: E(theta) = <(1/pi) Im int dz f(z) ln det[1 - R_A R_B lam^(2N)]>_BZ, z = electron energy.
# Large N at fixed N kT (T=0 included): E = sum_alpha v kappa/(8 pi^2 N^2) Im[e^{i phi} sum_{rho,n} (rho e^{iqN})^n F(n x)/n^3],
# J1 = sum_alpha v kappa/(4 pi^2 N^2) Im[dr_A dr_B e^{iqN+i phi}] F(x); alpha: stationary points of q,
# v = 2/(dq/dmu) at fixed e, kappa = 2/sqrt|det Hess q|, phi = 0, pi/2, pi (max, saddle, min),
# F = x/sinh x, x = 2 pi kT N / v, rho = eigenvalues of R_A R_B(theta). Energies in eV.
import numpy as np, sympy as sp
from scipy import constants as C
from scipy.special import ellipkm1
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
pi = np.pi
t, tp, mu = 1.0, 0.3, -0.3
weak, strong = (-0.4, 0.2), (-0.4, 3.5)
a_nm, d_nm = 0.25, 0.2

def lam(z, e):
    w = -(z - e) / (2 * t) + 0j
    return 1 / (w + np.sqrt(w - 1) * np.sqrt(w + 1))
def refl(z, e, U):
    l, nu = lam(z, e), lam(z, e + U)
    return (nu - l) / (1 - nu * l)
def det(z, e, N, UA, UB, th):
    au, ad, bu, bd = (refl(z, e, U) for U in (*UA, *UB))
    p = lam(z, e) ** (2 * N)
    tr = ((au + ad) * (bu + bd) + (au - ad) * (bu - bd) * np.cos(th)) / 2
    return 1 - tr * p + au * ad * bu * bd * p * p
def omega_T(e, w, N, kT, UA, UB, th, nm):
    z = mu + 1j * pi * kT * (2 * np.arange(nm) + 1)
    return -2 * kT * np.sum(w[:, None] * np.log(np.abs(det(z[None, :], e[:, None], N, UA, UB, th))))
def gauss(edges, n):
    x, w = np.polynomial.legendre.leggauss(n)
    lo, hi = edges[:-1, None], edges[1:, None]
    return ((lo + hi) / 2 + (hi - lo) / 2 * x).ravel(), ((hi - lo) / 2 * w).ravel()
def F(x):
    return 1.0 if x == 0 else x / np.sinh(x)

# symbolic: spin determinant, free-electron curvature radius
au, ad, bu, bd, p_, th_, kx_, ky_, kF = sp.symbols('au ad bu bd p th kx ky kF', positive=True)
Rot = sp.Matrix([[sp.cos(th_/2), -sp.sin(th_/2)], [sp.sin(th_/2), sp.cos(th_/2)]])
lhs = (sp.eye(2) - p_ * sp.diag(au, ad) * Rot * sp.diag(bu, bd) * Rot.T).det()
rhs = 1 - p_*((au+ad)*(bu+bd) + (au-ad)*(bu-bd)*sp.cos(th_))/2 + au*ad*bu*bd*p_**2
for ang in (0, sp.pi/3, sp.pi/2, 2*sp.pi/3, sp.pi):
    assert sp.expand((lhs - rhs).subs(th_, ang)) == 0
Hf = sp.hessian(2*sp.sqrt(kF**2 - kx_**2 - ky_**2), (kx_, ky_)).subs({kx_: 0, ky_: 0})
assert sp.simplify(2/sp.sqrt(Hf.det()) - kF) == 0

# thermal factor: Fourier transform of -df/de at kT = 1
for tau in (0.3, 1.0):
    val = quad(lambda u: np.cos(tau*u)/(4*np.cosh(u/2)**2), -60, 60, limit=300)[0]
    assert abs(val - F(pi*tau)) < 1e-8

# reflection amplitude from matrix inversion; |r| < 1 in the upper half plane
L = 150
hop = lambda n: -t * (np.eye(n, k=1) + np.eye(n, k=-1))
for U in (0.2, -0.4, 3.5):
    z = 0.37 + 0.2j
    G0 = np.linalg.inv(z*np.eye(2*L) - hop(2*L))[L-1, L-1]
    G1 = np.linalg.inv(z*np.eye(2*L) - hop(2*L) - np.diag([0]*L + [U]*L))[L-1, L-1]
    assert abs((G1/G0 - 1)/lam(z, 0.0) - refl(z, 0.0, U)) < 1e-9
    zz = np.linspace(-8, 8, 801)[:, None] + 1j*np.geomspace(1e-4, 5, 12)[None, :]
    assert np.abs(refl(zz, 0.0, U)).max() < 1

# grand potential by diagonalization of a finite non-collinear chain
def omega_chain(e, N, kT, UA, UB, th):
    n = 2*L + N
    PA = np.diag([1.0]*L + [0.0]*(N+L)); PB = np.diag([0.0]*(N+L) + [1.0]*L)
    pot = lambda U, a: (U[0]+U[1])/2*np.eye(2) + (U[0]-U[1])/2*np.array(
        [[np.cos(a), np.sin(a)], [np.sin(a), -np.cos(a)]])
    H = np.kron(hop(n) + e*np.eye(n), np.eye(2)) + np.kron(PA, pot(UA, 0)) + np.kron(PB, pot(UB, th))
    return -kT*np.sum(np.logaddexp(0, (mu - np.linalg.eigvalsh(H))/kT))
e1, N1, kT1, UA1, UB1, zero = 0.25, 5, 0.05, strong, (-0.9, 1.1), (0.0, 0.0)
base = omega_chain(e1, N1, kT1, UA1, zero, 0) + omega_chain(e1, N1, kT1, zero, UB1, 0) \
    - omega_chain(e1, N1, kT1, zero, zero, 0)
print(f"chain: e={e1} eV, N={N1}, kT={kT1} eV, UA={UA1}, UB={UB1} eV, magnets {L} layers")
for th in (0.0, pi/3, pi):
    diag = omega_chain(e1, N1, kT1, UA1, UB1, th) - base
    mats = omega_T(np.array([e1]), np.array([1.0]), N1, kT1, UA1, UB1, th, 200)
    zl = np.arange(-12, 4, 5e-4) + 0.01j
    line = np.sum(np.log(det(zl, e1, N1, UA1, UB1, th))/(np.exp((zl-mu)/kT1) + 1)).imag*5e-4/pi
    assert abs(diag - mats) < 1e-8 and abs(line - mats) < 1e-8
    print(f" theta={np.degrees(th):.0f} deg: diag {diag*1e3:.6f}, formula {mats*1e3:.6f} meV")

# stationary points of q on the spacer Fermi surface
epar = lambda kx, ky: -2*tp*(np.cos(kx) + np.cos(ky))
qe = lambda e, E=mu: 2*np.arccos(-(E - e)/(2*t))
qk = lambda kx, ky: qe(epar(kx, ky))
pts = []
for name, (x, y), mult in (("G", (0, 0), 1), ("X", (pi, 0), 2), ("M", (pi, pi), 1)):
    h = 1e-4
    assert abs(qk(x+h, y) - qk(x-h, y)) + abs(qk(x, y+h) - qk(x, y-h)) < 1e-11
    hxx = (qk(x+h, y) - 2*qk(x, y) + qk(x-h, y))/h**2
    hyy = (qk(x, y+h) - 2*qk(x, y) + qk(x, y-h))/h**2
    hxy = (qk(x+h, y+h) - qk(x+h, y-h) - qk(x-h, y+h) + qk(x-h, y-h))/(4*h*h)
    ev = np.linalg.eigvalsh([[hxx, hxy], [hxy, hyy]])
    e, q = epar(x, y), qk(x, y)
    v = 2/((qe(e, mu+h) - qe(e, mu-h))/(2*h))
    kap = 2/np.sqrt(abs(ev.prod()))
    assert abs(v - 2*t*np.sin(q/2)) < 1e-6 and abs(kap - v/(2*tp)) < 1e-5
    pts.append(dict(name=name, mult=mult, e=e, q=q, v=v, kap=kap, ev=ev,
                    phi=pi/2 + pi*np.sign(ev).sum()/4, qa=abs(q - 2*pi*round(q/(2*pi)))))
zF = mu + 1e-13j
def asym(N, kT, U, th):
    tot = 0.0
    c, s = np.cos(th/2), np.sin(th/2); Rm = np.array([[c, -s], [s, c]])
    for P in pts:
        R = np.diag([refl(zF, P['e'], u) for u in U])
        rho = np.linalg.eigvals(R @ Rm @ R @ Rm.T)*np.exp(1j*P['q']*N)
        S = sum((rho**n).sum()*F(n*2*pi*kT*N/P['v'])/n**3 for n in range(1, 61))
        tot += P['mult']*P['v']*P['kap']/(8*pi**2*N**2)*(np.exp(1j*P['phi'])*S).imag
    return tot

# Brillouin-zone average through the square-lattice density of s = cos kx + cos ky
s, ws = gauss(np.r_[0, np.geomspace(1e-10, 0.02, 26), np.linspace(0.02, 2, 100)[1:]], 8)
ws = ws*ellipkm1(s*s/4)/pi**2
eg, wg = -2*tp*np.r_[s, -s], np.r_[ws, ws]
assert abs(wg.sum() - 1) < 1e-9
def exact_T0(e, w, Ns, npan=7):
    # consecutive Ns; returns (E_F - E_AF)/2 to all orders and first-order J1
    y, wy = gauss(np.r_[0, 0.003*2.0**np.arange(npan+1)], 6)
    z, e = mu + 1j*y[None, :], e[:, None]
    W = w[:, None]*wy[None, :]
    ru, rd = refl(z, e, weak[0]), refl(z, e, weak[1])
    A, B, M, D2 = ru*ru, rd*rd, ru*rd, (ru - rd)**2/4
    l2 = lam(z, e)**2; p = l2**int(Ns[0]); full, low = [], []
    for _ in Ns:
        full.append(-np.sum(W*np.log(np.abs((1-A*p)*(1-B*p)/(1-M*p)**2)))/(2*pi))
        low.append(2/pi*np.sum(W*(D2*p).real)); p = p*l2
    return np.array(full), np.array(low)
Ns = np.arange(80, 240)
full, low = exact_T0(eg, wg, Ns)
km = (np.arange(100) + 0.5)*pi/100
direct = exact_T0(epar(km[:, None], km[None, :]).ravel(), np.full(10000, 1e-4), [80])
assert abs(direct[1][0] - low[0]) < 2e-11 and abs(direct[0][0] - full[0]) < 1e-10
rms = lambda x: np.sqrt(np.mean(np.square(x)))
dev_low = rms((full - low)*Ns**2)/rms(full*Ns**2)
assert dev_low < 0.01

# periods from the spectrum, amplitudes and phases from a free fit
spec = np.abs(np.fft.rfft(Ns**2*full*np.hanning(len(Ns)), 16384))
loc = [j for j in range(1, len(spec)-1) if spec[j] > spec[j-1] and spec[j] > spec[j+1]]
peaks = np.array(sorted(loc, key=lambda j: -spec[j])[:3])*2*pi/16384
cols = [f(P['q']*Ns)*(100/Ns)**m for P in pts for m in range(3) for f in (np.sin, np.cos)]
coef = np.linalg.lstsq(np.array(cols).T, Ns**2*low, rcond=None)[0]
kT300 = C.k*300/C.e
print(f"model: t={t}, tp={tp}, mu={mu}, U_up={weak[0]}, U_dn={weak[1]} eV; a={a_nm}, d={d_nm} nm")
print(f"kT at 300 K = {kT300:.5f} eV")
for i, P in enumerate(pts):
    ru, rd = (refl(zF, P['e'], u) for u in weak); dr = (ru - rd)/2
    pred = P['mult']*P['v']*P['kap']/(4*pi**2)*dr**2*np.exp(1j*P['phi'])
    fit = coef[6*i] + 1j*coef[6*i+1]
    pk = peaks[np.argmin(abs(peaks - P['qa']))]
    assert abs(pk - P['qa']) < 2e-3 and abs(fit - pred) < 0.01*abs(pred)
    print(f"{P['name']} (x{P['mult']}): e={P['e']:.2f} eV, q d={P['q']:.4f}, aliased {P['qa']:.4f}, FFT peak {pk:.4f}")
    print(f"  period {2*pi/P['qa']:.3f} layers = {2*pi/P['qa']*d_nm:.3f} nm; phi/pi={P['phi']/pi:.2f}")
    print(f"  hbar v/d={P['v']:.4f} eV, Hessian {P['ev'][0]:.4f} {P['ev'][1]:.4f}, kappa a^2/d={P['kap']:.4f}")
    print(f"  r_up={ru.real:.4f}, r_dn={rd.real:.4f}, dr={dr.real:.4f}")
    print(f"  amplitude meV: formula {pred.real*1e3:.4f}{pred.imag*1e3:+.4f}i, fit {fit.real*1e3:.4f}{fit.imag*1e3:+.4f}i")
    print(f"  300 K: thermal length {P['v']/(2*pi*kT300):.2f} layers, F(N=10)={F(2*pi*kT300*10/P['v']):.4f}")
print(f"rms (all orders - first order)/all orders = {dev_low:.2e}")

# decay exponent: point, line and full stationarity
def exponent(J, qs):
    def res(p):
        B = np.array([f(q*Ns)*(Ns/100)**(-p) for q in qs for f in (np.sin, np.cos)]).T
        Jn = J/rms(J)
        return rms(Jn - B @ np.linalg.lstsq(B, Jn, rcond=None)[0])
    return minimize_scalar(res, bounds=(0.5, 3), method='bounded').x
k1 = (np.arange(200) + 0.5)*pi/200
p2 = exponent(full, [P['q'] for P in pts])
p1 = exponent(exact_T0(-2*tp*np.cos(k1), np.full(200, 1/200), Ns)[0], [qe(-2*tp), qe(2*tp)])
p0 = exponent(exact_T0(np.array([0.0]), np.array([1.0]), Ns)[0], [qe(0.0)])
assert abs(p2 - 2) < 0.05 and abs(p1 - 1.5) < 0.05 and abs(p0 - 1) < 0.05
print(f"fitted exponents: curved {p2:.3f}, cylindrical {p1:.3f}, flat {p0:.3f}")

# total reflection of the minority spin, kT = 0.4 eV / N
print(f"strong case U_up={strong[0]}, U_dn={strong[1]} eV, kT=0.4 eV/N, E(theta)-E(pi):")
for th in (0.0, pi/2):
    errs = []
    for N0 in (80, 160):
        ex, ap = [], []
        for N in range(N0, N0 + 20):
            kT = 0.4/N
            ex.append(N*N*(omega_T(eg, wg, N, kT, strong, strong, th, 14)
                           - omega_T(eg, wg, N, kT, strong, strong, pi, 14)))
            ap.append(N*N*(asym(N, kT, strong, th) - asym(N, kT, strong, pi)))
        errs.append(rms(np.array(ex) - np.array(ap))/rms(ex))
    assert errs[1] < 0.1 and 0.33 < errs[1]/errs[0] < 0.75
    print(f" theta={np.degrees(th):.0f} deg: rel. rms error {errs[0]:.4f} (N 80-99), {errs[1]:.4f} (N 160-179)")

# worked example
to_mJ = C.e/(a_nm*1e-9)**2*1e3
print(f"1 eV per cell = {to_mJ:.1f} mJ/m^2")
print("(E_F-E_AF)/2 at T=0, micro-eV per cell: N, full integral, asymptotic")
for N in (10, 20, 40, 100, 200):
    ex = exact_T0(eg, wg, [N], 12)[0][0]
    ap = (asym(N, 0, weak, 0) - asym(N, 0, weak, pi))/2
    print(f" {N} {ex*1e6:.4f} {ap*1e6:.4f}")
    if N == 10:
        ex10, ap10 = ex, ap
ex300 = (omega_T(eg, wg, 10, kT300, weak, weak, 0, 80) - omega_T(eg, wg, 10, kT300, weak, weak, pi, 80))/2
ap300 = (asym(10, kT300, weak, 0) - asym(10, kT300, weak, pi))/2
print(f"N=10, D={10*d_nm:.1f} nm, 0 K: full {ex10*to_mJ:.4f}, asymptotic {ap10*to_mJ:.4f} mJ/m^2")
print(f"N=10, 300 K: full {ex300*1e6:.4f}, asymptotic {ap300*1e6:.4f} micro-eV per cell")
print(f"N=10, 300 K: full {ex300*to_mJ:.4f}, asymptotic {ap300*to_mJ:.4f} mJ/m^2")
print("verified")
```

Running it gives:

```
chain: e=0.25 eV, N=5, kT=0.05 eV, UA=(-0.4, 3.5), UB=(-0.9, 1.1) eV, magnets 150 layers
 theta=0 deg: diag 8.438838, formula 8.438838 meV
 theta=60 deg: diag 4.484774, formula 4.484774 meV
 theta=180 deg: diag -8.486928, formula -8.486928 meV
model: t=1.0, tp=0.3, mu=-0.3, U_up=-0.4, U_dn=0.2 eV; a=0.25, d=0.2 nm
kT at 300 K = 0.02585 eV
G (x1): e=-1.20 eV, q d=4.0751, aliased 2.2081, FFT peak 2.2082
  period 2.846 layers = 0.569 nm; phi/pi=0.00
  hbar v/d=1.7861 eV, Hessian -0.6719 -0.6719, kappa a^2/d=2.9768
  r_up=-0.1443, r_dn=0.0596, dr=-0.1019
  amplitude meV: formula 1.3990+0.0000i, fit 1.3990-0.0000i
  300 K: thermal length 11.00 layers, F(N=10)=0.8744
X (x2): e=-0.00 eV, q d=2.8405, aliased 2.8405, FFT peak 2.8405
  period 2.212 layers = 0.442 nm; phi/pi=0.50
  hbar v/d=1.9774 eV, Hessian -0.6069 0.6069, kappa a^2/d=3.2956
  r_up=-0.1003, r_dn=0.0521, dr=-0.0762
  amplitude meV: formula 0.0000+1.9155i, fit -0.0000+1.9155i
  300 K: thermal length 12.17 layers, F(N=10)=0.8958
M (x1): e=1.20 eV, q d=1.4455, aliased 1.4455, FFT peak 1.4454
  period 4.347 layers = 0.869 nm; phi/pi=1.00
  hbar v/d=1.3229 eV, Hessian 0.9071 0.9071, kappa a^2/d=2.2048
  r_up=-0.1755, r_dn=0.1407, dr=-0.1581
  amplitude meV: formula -1.8457+0.0000i, fit -1.8457-0.0000i
  300 K: thermal length 8.14 layers, F(N=10)=0.7868
rms (all orders - first order)/all orders = 4.68e-04
fitted exponents: curved 2.000, cylindrical 1.500, flat 1.000
strong case U_up=-0.4, U_dn=3.5 eV, kT=0.4 eV/N, E(theta)-E(pi):
 theta=0 deg: rel. rms error 0.0341 (N 80-99), 0.0178 (N 160-179)
 theta=90 deg: rel. rms error 0.0339 (N 80-99), 0.0179 (N 160-179)
1 eV per cell = 2563.5 mJ/m^2
(E_F-E_AF)/2 at T=0, micro-eV per cell: N, full integral, asymptotic
 10 -36.3734 -35.2714
 20 6.4697 6.7413
 40 -0.3107 -0.3701
 100 -0.0585 -0.0647
 200 -0.0778 -0.0784
N=10, D=2.0 nm, 0 K: full -0.0932, asymptotic -0.0904 mJ/m^2
N=10, 300 K: full -30.7584, asymptotic -29.7139 micro-eV per cell
N=10, 300 K: full -0.0788, asymptotic -0.0762 mJ/m^2
verified
```
